# Why CF2 can etch oxide without residue but leaves carbon on silicon

Suppose that 100 nm of silicon is turned into SiF\(_4\) by CF\(_2\) radicals. The carbon left behind would make a film about 100 nm thick, if it contained no fluorine and had a density of 2 g/cm\(^3\). If 100 nm of silicon dioxide is removed by the same radicals, the carbon left can be zero. The radical and the silicon product are the same in both cases. The difference is the oxygen in the solid.

## The two balances

Let CF\(_2\) be the only source of carbon and fluorine, and let every silicon atom leave as SiF\(_4\). All amounts below are counted per silicon atom removed. The symbol C stands for carbon in a solid film without fluorine.

Fluorine sets the demand for radicals. One SiF\(_4\) contains four fluorine atoms and each CF\(_2\) brings two, so the number of radicals used is

\[
n_{\mathrm{CF_2}}=\frac{4}{2}=2 .
\]

These two radicals also bring two carbon atoms. This holds for both solids, because neither contains fluorine or carbon.

What happens next depends on oxygen. One unit of SiO\(_2\) releases two oxygen atoms when its silicon leaves. Each can take one carbon atom away as the gas CO. Two carbon atoms meet two oxygen atoms, and nothing solid remains:

\[
\mathrm{SiO_2+2\,CF_2\rightarrow SiF_4+2\,CO}.
\]

Silicon releases no oxygen. Its two carbon atoms stay on the surface:

\[
\mathrm{Si+2\,CF_2\rightarrow SiF_4+2\,C}.
\]

A balance of atoms says which outcomes are possible. It does not say that they are fast. In plasma etching, energetic ions normally supply the energy that breaks bonds in the solid, mixes the film with it and releases the products. Without them CF\(_2\) may simply deposit on oxide, even though the first equation balances.

## Why the oxide balance closes for CF2

The agreement between two carbons and two oxygens depends on the radical. Consider a radical CF\(_x\), with \(x\) fluorine atoms per carbon, and let all the oxygen leave as CO. Fluorine balance requires \(x\,n=4\), so \(n=4/x\) radicals are used, bringing \(4/x\) carbon atoms. Two of these leave as CO. The carbon left on oxide is therefore

\[
n_{\mathrm C}=\frac{4}{x}-2 .
\]

It vanishes when \(4/x=2\), that is, at \(x=2\).

For CF, \(x=1\) and two carbon atoms remain per silicon, even on oxide. For CF\(_3\), \(x=3\) and the formula gives \(-0.67\). A negative amount of film cannot exist. The sign means that, if SiF\(_4\) takes all the fluorine, there is too little carbon to carry all the oxygen away as CO. Some oxygen must then leave in another form. One possibility is

\[
\mathrm{SiO_2+\tfrac43\,CF_3\rightarrow SiF_4+\tfrac23\,CO+\tfrac23\,CO_2}.
\]

The right side has \(\tfrac23+\tfrac23=\tfrac43\) carbon atoms and \(\tfrac23+\tfrac43=2\) oxygen atoms, as required. Radicals richer in fluorine than CF\(_2\) can thus also clear oxide. CF\(_2\) is the case in which SiF\(_4\) and CO alone suffice.

## Oxygen as the cause

To isolate the role of oxygen, keep the radical and the silicon product fixed and change the solid to SiO\(_z\), with \(0\le z\le2\). The two carbon atoms are still delivered. At most \(z\) of them can leave with the solid's oxygen, because a molecule of CO or CO\(_2\) needs at least one oxygen atom for its one carbon atom. The least carbon left is

\[
n_{\mathrm C,min}=2-z .
\]

This assumes that any other carbon-bearing gas has at least two fluorine atoms per carbon; the next section shows why such gases do not help. A numerical minimization over SiF\(_4\), CO, CO\(_2\), COF\(_2\), O\(_2\), CF\(_4\), C\(_2\)F\(_4\) and C, with no preference given to CO, found 2, 1.5, 1, 0.5 and 0 carbon atoms for \(z=0\), 0.5, 1, 1.5 and 2. Each oxygen atom added to the solid lowers the minimum by one carbon atom.

The oxygen need not come from the solid. Oxygen gas supplied to silicon permits

\[
\mathrm{Si+2\,CF_2+O_2\rightarrow SiF_4+2\,CO}.
\]

The silicon residue is therefore a shortage of oxygen, or of some other means of removing carbon.

## Could the carbon leave with fluorine instead?

Carbon also forms volatile fluorides, such as CF\(_4\). It might seem that more CF\(_2\) could clean the silicon by this route. To see why it cannot, define for any collection of atoms

\[
K=N_{\mathrm C}-\tfrac12N_{\mathrm F},
\]

where \(N_{\mathrm C}\) and \(N_{\mathrm F}\) are its numbers of carbon and fluorine atoms. Both numbers are conserved in a chemical reaction, so \(K\) is conserved too. For CF\(_2\), \(K=1-1=0\). Adding any amount of CF\(_2\) therefore leaves \(K\) unchanged. It is also zero for Si, SiO\(_2\) and O\(_2\), which contain neither element.

The products have these values:

- SiF\(_4\): \(0-2=-2\)
- C, CO and CO\(_2\): \(1-0=+1\) each
- CF\(_4\): \(1-2=-1\)
- COF\(_2\): \(1-1=0\)
- C\(_2\)F\(_4\): \(2-2=0\)

For silicon, the reactants have \(K=0\). The products must add up to the same value:

\[
0=-2+n_{\mathrm C}-n_{\mathrm{CF_4}},
\qquad
n_{\mathrm C}=2+n_{\mathrm{CF_4}} .
\]

Forming CF\(_4\) leaves more carbon, not less. The reason is that its four fluorine atoms come from two CF\(_2\) radicals, while it removes only one of their two carbon atoms. Forming C\(_2\)F\(_4\) changes nothing, since it is two CF\(_2\) radicals leaving together. Two carbon atoms per silicon is thus the minimum for these products.

For oxide, the same conservation law gives

\[
0=-2+n_{\mathrm C}+n_{\mathrm{CO}}+n_{\mathrm{CO_2}}-n_{\mathrm{CF_4}} .
\]

The two oxygen atoms must also be accounted for:

\[
2=n_{\mathrm{CO}}+2n_{\mathrm{CO_2}}+n_{\mathrm{COF_2}}+2n_{\mathrm{O_2}} .
\]

Solve the second equation for \(n_{\mathrm{CO}}\),

\[
n_{\mathrm{CO}}=2-2n_{\mathrm{CO_2}}-n_{\mathrm{COF_2}}-2n_{\mathrm{O_2}},
\]

and insert it in the first, written as \(n_{\mathrm C}=2+n_{\mathrm{CF_4}}-n_{\mathrm{CO}}-n_{\mathrm{CO_2}}\). The twos cancel, and the CO\(_2\) terms combine as \(2n_{\mathrm{CO_2}}-n_{\mathrm{CO_2}}\):

\[
n_{\mathrm C}=n_{\mathrm{CF_4}}+n_{\mathrm{CO_2}}+n_{\mathrm{COF_2}}+2n_{\mathrm{O_2}} .
\]

No term on the right can be negative. With these products, oxide is free of residue only if all its oxygen leaves as CO. Carbon dioxide is a less efficient remover because it spends two oxygen atoms on one carbon. COF\(_2\) removes one carbon per oxygen, but takes two fluorine atoms with it, and replacing them requires another CF\(_2\).

These identities were tested by listing whole-number reactions with one or two silicon atoms, up to twelve CF\(_2\), up to four molecules of each gas other than SiF\(_4\), and up to six C. Of 244 balanced oxide reactions, 10 left no film. All 10 are the reaction of SiO\(_2\) to SiF\(_4\) and CO given at the start, written for one or two silicon atoms, with up to four C\(_2\)F\(_4\) formed from extra CF\(_2\). The 31 balanced silicon reactions left at least two carbon atoms per silicon.

The minimum on silicon fails if its conditions fail. A fragment such as CF has \(K=+\tfrac12\), so its escape would carry away part of the surplus, or all of it if four CF left per silicon atom. If silicon left as SiF\(_2\), for which \(K=-1\), only one CF\(_2\) would be needed and one carbon atom would remain. The figure of two belongs to complete conversion into SiF\(_4\).

## Fluorine kept in the film

A film grown in a fluorocarbon plasma usually retains fluorine. Let it contain \(y\) fluorine atoms per carbon, with \(y<2\). On silicon, with no other carbon product, all \(n\) carbon atoms brought by the radicals enter the film. The fluorine is shared between SiF\(_4\) and the film:

\[
2n=4+yn .
\]

Moving \(yn\) to the left gives \((2-y)n=4\), and hence

\[
n=\frac{4}{2-y}.
\]

For \(y=0\) this is the earlier result, two. For \(y=1\) it is four, and for \(y=1.5\) it is eight. Each radical now gives up only \(2-y\) fluorine atoms to silicon, so more radicals are needed and more carbon arrives. As \(y\) approaches 2, the number grows without limit: a deposit with the composition of CF\(_2\) has given the silicon no fluorine at all.

That limit matters for oxide as well. Since CF\(_2\) has \(K=0\), any amount of it can be deposited without disturbing the balance. The equation for oxide allows a clean surface but does not guarantee one. If CF\(_2\) sticks faster than the oxide can consume it, film grows there too.

## How large the effect is

Take equal depths of 100 nm for the two solids, removed in 60 s. The oxide density is taken as 2.2 g/cm\(^3\), a rough value. With a molar mass of 60.08 g/mol, the number of silicon atoms removed per unit area is

\[
N_{\mathrm{ox}}=\frac{2.2\times6.022\times10^{23}}{60.08}\times10^{-5}\ \mathrm{cm^{-2}}
=2.21\times10^{17}\ \mathrm{cm^{-2}},
\]

where \(10^{-5}\) cm is the depth. Crystalline silicon has eight atoms per cubic cell of side \(a=0.5431\) nm, so \(8/a^3\) times the depth gives \(4.99\times10^{17}\) cm\(^{-2}\). Two radicals per silicon atom then mean \(4.41\times10^{17}\) CF\(_2\) per cm\(^2\) for oxide and \(9.99\times10^{17}\) for silicon. Silicon needs more at equal depth because it holds more silicon atoms per volume.

The carbon left on silicon is also \(9.99\times10^{17}\) cm\(^{-2}\). For a fluorine-free film with the rough density of 2 g/cm\(^3\), its thickness is

\[
d=\frac{9.99\times10^{17}\times12.011}{2\times6.022\times10^{23}}\ \mathrm{cm}
=9.96\times10^{-6}\ \mathrm{cm}=99.6\ \mathrm{nm}.
\]

The near equality of film thickness and silicon depth is a coincidence of densities: there are two carbon atoms for each silicon atom, and this film holds about twice as many atoms per volume as silicon does. At another film density the thickness changes in inverse proportion. Since the density is rough, the third figure in these thicknesses only lets the arithmetic be followed.

If the film has one fluorine atom per carbon and the same mass density, the thickness is 514 nm. One factor of two comes from having four carbon atoms per silicon instead of two. The rest comes from the mass of the retained fluorine, which raises the mass per carbon atom from 12.0 to 31.0 g/mol.

A silicon surface would not go on etching at the same rate under such a deposit. The useful number is the silicon loss that produces a thin film. For 3 nm of fluorine-free film it is

\[
100\ \mathrm{nm}\times\frac{3}{99.6}=3.01\ \mathrm{nm}.
\]

With one fluorine per carbon the loss is \(100\times3/514\approx0.6\) nm. If a film of a few nanometres is enough to hinder the ions and the transport of fluorine, silicon begins to protect itself after a loss of a few nanometres or less.

## What limits the silicon rate

Once the film has a steady thickness, carbon must leave as fast as it is produced. Let \(R\) be the number of silicon atoms removed per area and time, and \(G\) the corresponding rate at which carbon is removed by other means. For a fluorine-free film and no further deposition,

\[
2R=G,\qquad R=\frac{G}{2}.
\]

Sputtering by ions is one such means. Take a rough ion current density of 1 mA/cm\(^2\), singly charged ions, and a rough yield of 0.2 carbon atoms per ion. In 60 s the ion dose is

\[
\frac{10^{-3}\times60}{1.602\times10^{-19}}\ \mathrm{cm^{-2}}
=3.75\times10^{17}\ \mathrm{cm^{-2}} .
\]

It can sputter \(0.2\times3.75\times10^{17}=7.5\times10^{16}\) carbon atoms per cm\(^2\), or 7.5 % of the carbon from 100 nm of silicon. Sputtering alone would therefore sustain a silicon rate of about 7.5 nm/min, not the imposed 100 nm/min. Against an oxide rate held at 100 nm/min, the ratio of rates would be about 13. This is an estimate within the stated assumptions, not a prediction of selectivity: the oxide rate was chosen, and other reactions also remove carbon. If further CF\(_2\) is deposited without giving its fluorine to silicon, removing its carbon uses up part of \(G\), and the silicon rate is lower still.

## How clean the oxide really is

The zero for oxide is sensitive to small departures from the ideal reaction. Suppose 10 % of its oxygen atoms, or 0.2 per silicon, do not leave as CO.

- As CO\(_2\), they form 0.1 molecule and leave 0.1 carbon atom per silicon. Over 100 nm of oxide this makes 2.2 nm of fluorine-free film.
- As COF\(_2\), they form 0.2 molecule and leave 0.2 carbon atom, or 4.4 nm.
- As O\(_2\), they form 0.1 molecule and leave 0.2 carbon atom, again 4.4 nm.

These amounts are small beside 99.6 nm, but comparable with a film that can slow etching. With CF\(_2\) as the only source of fluorine, the next layer of oxide cannot consume this film: its oxygen is already needed for the carbon that arrives with its own fluorine. Free fluorine can change this. It replaces some of the CF\(_2\) and so leaves oxygen over for the film.

Excess CF\(_2\) is a larger threat. If 10 % more radicals stick than the reaction uses, and keep their composition, the deposit after 100 nm of oxide is 18.3 nm thick, again at 2 g/cm\(^3\). The supply is ample for this. Gas molecules of mass \(m\) at partial pressure \(p\) and temperature \(T\) strike a surface at the rate \(p/\sqrt{2\pi m k_{\mathrm B}T}\) per area. At a rough CF\(_2\) pressure of 1 mTorr and a gas temperature of 400 K, \(2.48\times10^{17}\) radicals reach each cm\(^2\) per second. The oxide reaction uses \(4.41\times10^{17}/60=7.4\times10^{15}\) of them, or 3 %; the imposed silicon rate would use 6.7 %. The 10 % excess is one tenth of the oxide's use, so it is only 0.3 % of the arriving radicals. Whether oxide stays clear is then decided by sticking and by ion-driven consumption, not by the atom balance alone.

## Comparison with a real contact etch

The example lies in the regime of etching contact holes through oxide down to silicon. Such processes use fluorocarbon gases such as C\(_4\)F\(_8\), often diluted with argon, and ions of roughly several hundred electronvolts. Equal rates of 100 nm/min for oxide and silicon would mean no selectivity at all; they were imposed here to compare equal depths.

Real plasmas break the assumption that CF\(_2\) is the sole reactant. They also supply CF, CF\(_3\), fluorine atoms and fluorocarbon ions. If SiF\(_4\) is still the only gas formed, one free fluorine atom reacting for every ten CF\(_2\) changes the carbon left on silicon to \(4/2.1=1.905\) per silicon atom, about 5 % below two. Fluorine retained in the film acts in the other direction: at one fluorine per carbon, and without free fluorine, the number doubles to four.

Direct sputtering of the solids is not negligible either. With rough yields of 0.2 silicon atoms or 0.1 SiO\(_2\) units per ion, the dose above could remove 15 % of the silicon or 17 % of the oxide on bare surfaces. These yields rise with ion energy; for argon ions of 500 eV the silicon yield can be about twice the value used here. If 15 % of the silicon left without fluorine, the carbon left per silicon atom would fall to \(0.85\times2=1.7\). Oxide sputtered as whole units takes its own oxygen along, so the remaining oxide still balances with CF\(_2\), but less CF\(_2\) is needed. The sputtering estimates for carbon and for bare solids should not be added, since the same ions cannot be spent in full on both.

## What to do about it

To etch oxide and stop on silicon, keep the reacting mixture near two fluorine atoms per carbon, and limit free fluorine and added oxygen. Below two, the balance leaves carbon on oxide too. Above two, the balance no longer requires two carbon atoms to stay on silicon. With enough supply all the carbon could leave as C\(_2\)F\(_4\), which takes only two fluorine atoms per carbon and leaves the rest for SiF\(_4\). Near two, the solid's own oxygen can remove carbon where oxide is exposed, while silicon collects it. This works provided that the ions are energetic enough to drive the oxide reaction but do not strip the film from silicon too quickly.

If silicon is being lost too fast, adding H\(_2\), which has \(K=0\), can help. A hydrogen atom that leaves as HF takes one fluorine atom with it. Since HF has \(K=-\tfrac12\), the balance for silicon becomes

\[
n_{\mathrm C}=2+n_{\mathrm{CF_4}}+\tfrac12n_{\mathrm{HF}} .
\]

More carbon is left to protect the silicon, provided that the hydrogen does not leave in a hydrocarbon such as CH\(_4\), which has \(K=+1\) and removes carbon. The same term \(\tfrac12n_{\mathrm{HF}}\) appears for oxide, however, so too much hydrogen can stop the oxide etch as well.

If film blocks the oxide etch, the remedies are less deposition, more ion-driven consumption, or a little oxygen. As CO, each added oxygen atom removes one carbon atom. The cost is that it does so on silicon too, where the film was wanted, and it also attacks an organic resist mask.

After the etch, the film on silicon has to be removed before a contact is made. Oxygen can do this without further fluorine. If the film holds no fluorine, the two carbon atoms left by each silicon atom require two oxygen atoms if they leave as CO, and four if they leave as CO\(_2\). A film that retained fluorine holds more carbon per silicon atom lost, and the fluorine it releases may etch the silicon. Oxygen can also oxidize the exposed silicon, so the exposure should be kept short and any oxide formed must be removed afterwards. The main quantities of the worked example are collected in the numerical output.

## Computed results

```
CF2 used per Si, oxide: 2
CO made per Si, oxide: 2
C left per Si, oxide: 0
CF2 used per Si, silicon: 2
C left per Si, silicon: 2
F/C of radical that closes oxide balance: 2
C left per Si, oxide with CFx, x=1: 2
C left per Si, oxide with CFx, x=2: 0
C left per Si, oxide with CFx, x=3: -0.6667
Balanced oxide reactions enumerated: 244
Film-free oxide reactions among them: 10
Balanced silicon reactions enumerated: 31
Least C per Si in silicon reactions: 2
Least C left per Si, solid SiO_z, z=0.0: 2
Least C left per Si, solid SiO_z, z=0.5: 1.5
Least C left per Si, solid SiO_z, z=1.0: 1
Least C left per Si, solid SiO_z, z=1.5: 0.5
Least C left per Si, solid SiO_z, z=2.0: 0
Film C per Si on silicon, film F/C=0.0: 2
Film C per Si on silicon, film F/C=0.5: 2.667
Film C per Si on silicon, film F/C=1.0: 4
Film C per Si on silicon, film F/C=1.5: 8
C left per Si if product is SiF2: 1
Depth removed: 100 nm
Time: 60 s
Oxide density, rough: 2.2 g/cm3
Film density, rough: 2 g/cm3
Si atoms removed, oxide: 2.21e+17 cm^-2
Si atoms removed, silicon: 4.99e+17 cm^-2
CF2 needed, oxide: 4.41e+17 cm^-2
CF2 needed, silicon: 9.99e+17 cm^-2
Carbon left, silicon: 9.99e+17 cm^-2
Fluorine-free film from silicon: 99.6 nm
Film from silicon if film F/C=1: 514 nm
Chosen thin film: 3 nm
Silicon loss that makes this film: 3.01 nm
10% of oxide O leaves as CO2: 0.1 C per Si, film 2.2 nm
10% of oxide O leaves as COF2: 0.2 C per Si, film 4.4 nm
10% of oxide O leaves as O2: 0.2 C per Si, film 4.4 nm
Film on oxide from 10% excess CF2, F/C=2: 18.3 nm
C per Si on silicon, 0.1 free F per CF2: 1.905
Ion current density, rough: 1 mA/cm2
Rough sputter yields per ion: C 0.2, Si 0.2, SiO2 units 0.1
Left carbon that ions could sputter: 7.5 %
Silicon removal possible by sputtering: 15 %
Oxide removal possible by sputtering: 17 %
CF2 pressure and gas temperature, rough: 1.0 mTorr, 400.0 K
CF2 arrival rate: 2.48e+17 cm^-2 s^-1
Share of arriving CF2 needed, oxide: 3 %
Share of arriving CF2 needed, silicon: 6.7 %
```
